**CT-HYB: line-removal versus worm estimator for the impurity Green function**

The line-removal estimator X = (1/β) Σ M_ji f_l(τ_j − τ'_i), with M the inverse of the hybridization matrix D_ij = −Δ(τ'_i − τ_j) and f_l the Legendre weight functions, measures G only on configurations with det D ≠ 0, while the worm estimator samples G by its own weight. The program treats two spinless orbitals a, b with hopping t, repulsion U and two bath levels at 300 K, and compares a Metropolis chain with exact diagonalization (ED). It asserts that a finite difference of ln Z equals the G_ab integral at Δ_ab = 0, that a non-alternating configuration has zero determinant but nonzero trace for a one-level bath, and that the closed form of the support-restricted G equals ED at t = 0, differs at t ≠ 0 and obeys the same order sum rule. It asserts that line removal gives zero for uncoupled components, follows the closed form for one-level baths and ED for a two-level bath, and that the worm values agree with ED, the statistical comparisons being within 4.5 jackknife errors. It also asserts the first-order second moment (1/β)∫|G_at|/|Δ| dτ for weak and gapped Δ, the growth of the line error at nearly constant worm error, and the logarithmic slope at a zero of Δ_ab. The output shows G_ab,1 = −5.806 1/eV by ED against 0 by line removal and −5.84(9) by the worm, a bias of −19% in G_aa,2, and a line error 3.2 times larger when V is divided by 3. In the two-level control the line value of G_aa,0 lies 2.7 error bars from ED.

## Numerical verification

```python
# CT-HYB: line-removal estimator versus worm estimator for the impurity Green function.
# Model: spinless orbitals a,b (flavours 0,1), H_loc = ea na + eb nb + U na nb - t(da+ db + h.c.),
# two bath levels eps[p] coupled by V[f,p](d_f+ c_p + h.c.). Energies eV, tau in 1/eV (time = hbar tau).
# G_ab(tau) = -<T d_a(tau) d_b+>, F = -Delta, D_ij = F(tau'_i - tau_j), M = inverse of D,
# G_l = int_0^beta f_l G dtau, f_l = sqrt(2l+1) P_l(2 tau/beta - 1), antiperiodic.
# Claims: line removal X = (1/beta) sum M_ji f_l measures G only on configurations with det D != 0:
# zero for uncoupled components, biased for a one-level bath (closed form g_support), second moment
# (1/beta) int f^2 |G_at(tau)|/|Delta(beta-tau)| for weak Delta, log-divergent at a zero of Delta.
# Worm sampling reproduces exact diagonalization (ED) in every case.
import numpy as np
from scipy import constants as sc

T = 300.0
beta = sc.e / (sc.k * T)
ea, eb, U, t = -0.030, 0.0, 0.040, 0.080
xs, ws = np.polynomial.legendre.leggauss(48)
taus, wts = beta * (xs + 1) / 2, beta * ws / 2
rng = np.random.default_rng(20)


def jw(n):
    low, z, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    ops = []
    for m in range(n):
        o = np.eye(1)
        for q in range(n):
            o = np.kron(o, z if q < m else (low if q == m else one))
        ops.append(o)
    return ops


def h_local(d, hop):
    na, nb = d[0].T @ d[0], d[1].T @ d[1]
    return ea * na + eb * nb + U * na @ nb - hop * (d[0].T @ d[1] + d[1].T @ d[0])


C4 = jw(4)


def h_full(hop, eps, V):
    H = h_local(C4, hop)
    for p in range(2):
        c = C4[2 + p]
        H = H + eps[p] * c.T @ c
        for f in range(2):
            H = H + V[f, p] * (C4[f].T @ c + c.T @ C4[f])
    return H


def prop(H):
    E, R = np.linalg.eigh(H)
    return lambda x: (R * np.exp(-x * E)) @ R.T


def g_exact(hop, eps, V, a, b, tt):
    P = prop(h_full(hop, eps, V))
    return np.array([-np.trace(P(beta - x) @ C4[a] @ P(x) @ C4[b].T) for x in tt]) / np.trace(P(beta))


def g_support(hop, eps, V, f, tt):
    # expectation of line removal for G_ff when flavour f couples to the single level f
    V0 = V.copy()
    V0[f, f] = 0.0
    P, P0 = prop(h_full(hop, eps, V)), prop(h_full(hop, eps, V0))
    occ = C4[2 + f].T @ C4[2 + f]
    emp, d = np.eye(16) - occ, C4[f]
    return np.array([-np.trace(P(beta - x) @ d @ occ @ P0(x) @ d.T)
                     - np.trace(P0(beta - x) @ emp @ d @ P(x) @ d.T) for x in tt]) / np.trace(P(beta))


def fl(dt):
    neg = dt < 0
    x = 2 * (dt + beta * neg) / beta - 1
    out = np.stack([np.ones_like(x), 3 ** 0.5 * x, 5 ** 0.5 * (1.5 * x * x - 0.5)], -1)
    return out * np.where(neg, -1.0, 1.0)[..., None]


def leg(g):
    return (wts * g) @ fl(taus)


def hyb(eps, V, fc, fa, dt):
    neg = dt < 0
    tau, out = dt + beta * neg, 0.0
    for p in range(2):
        out = out + V[fc, p] * V[fa, p] * np.exp(-eps[p] * tau) / (1 + np.exp(-beta * eps[p]))
    return np.where(neg, -out, out)


def dmat(eps, V, tc, fc, ta, fa):
    return hyb(eps, V, fc[:, :, None], fa[:, None, :], tc[:, :, None] - ta[:, None, :])


def local_basis(hop):
    d = jw(2)
    E, R = np.linalg.eigh(h_local(d, hop))
    return E - E[0], np.array([R.T @ o @ R for o in (d[0].T, d[1].T, d[0], d[1], np.eye(4))])


def local_trace(basis, tc, fc, ta, fa, on):
    # Tr[T exp(-beta H_loc) prod_i d+(tc_i) d(ta_i)]; a switched-off pair is two identities at time 0
    # and adds an even number of inversions
    E, ops = basis
    w, n = tc.shape
    act = np.repeat(on, 2, axis=1)
    times = np.where(act, np.stack([tc, ta], 2).reshape(w, 2 * n), 0.0)
    idx = np.where(act, np.stack([fc, 2 + fa], 2).reshape(w, 2 * n), 4)
    upper = np.triu(np.ones((2 * n, 2 * n), bool), 1)
    inversions = ((times[:, :, None] < times[:, None, :]) & upper).sum((1, 2))
    order = np.argsort(-times, axis=1)
    ts, idx = np.take_along_axis(times, order, 1), np.take_along_axis(idx, order, 1)
    gaps = -np.diff(np.concatenate([np.full((w, 1), beta), ts, np.zeros((w, 1))], 1), axis=1)
    ex = np.exp(-gaps[:, :, None] * E)
    m = ops[idx[:, 0]] * ex[:, 0, :, None] * ex[:, 1, None, :]
    for q in range(1, 2 * n):
        m = (m @ ops[idx[:, q]]) * ex[:, q + 1, None, :]
    return np.einsum('wii->w', m) * (1 - 2 * (inversions % 2))


BASIS = local_basis(t)


def weight(eps, V, tc, fc, ta, fa, k, worm):
    w = np.zeros(len(k))
    for kk in np.unique(k):
        s = np.nonzero(k == kk)[0]
        det = np.ones(len(s))
        if kk > 0:
            h = slice(1, kk + 1)
            D = dmat(eps, V, tc[s, h], fc[s, h], ta[s, h], fa[s, h])
            det = np.linalg.det(D)
            keep = np.abs(det) > 1e-13 * np.prod(np.linalg.norm(D, axis=2), axis=1)  # round-off zero
            s, det = s[keep], det[keep]
            if len(s) == 0:
                continue
        on = np.ones((len(s), kk + 1), bool)
        on[:, 0] = worm[s]
        h = slice(0, kk + 1)
        w[s] = det * local_trace(BASIS, tc[s, h], fc[s, h], ta[s, h], fa[s, h], on)
    return w


def jack(num, den, nb=50):
    n = num.reshape(nb, -1, *num.shape[1:]).sum(1)
    d = den.reshape(nb, -1).sum(1)
    loo = (n.sum(0) - n) / (d.sum() - d).reshape(nb, *([1] * (n.ndim - 1)))
    return n.sum(0) / d.sum(), np.sqrt((nb - 1) * loo.var(0))


K, eta = 11, 0.5 / beta ** 2


def run(eps, V, W, sweeps, therm):
    # slot 0 holds the worm pair, slots 1..k the hybridization vertices; all flavour pairs are proposed
    tc, ta = np.zeros((W, K + 1)), np.zeros((W, K + 1))
    fc, fa = np.zeros((W, K + 1), int), np.zeros((W, K + 1), int)
    k, worm = np.zeros(W, int), np.zeros(W, bool)
    w = weight(eps, V, tc, fc, ta, fa, k, worm)
    gw, gl = np.zeros((W, 2, 2, 3)), np.zeros((W, 2, 2, 3))
    zw, zl, za, kz, m2 = (np.zeros(W) for _ in range(5))
    kmax = 0
    for sweep in range(sweeps):
        mv = rng.integers(3, size=W)
        ntc, nta, nfc, nfa, nk, nworm = (x.copy() for x in (tc, ta, fc, fa, k, worm))
        fac = np.zeros(W)
        ins = np.nonzero((mv == 0) & (k < K))[0]
        wi = np.nonzero((mv == 2) & ~worm)[0]
        for rows, slot in ((ins, k[ins] + 1), (wi, 0)):
            ntc[rows, slot], nta[rows, slot] = beta * rng.random((2, len(rows)))
            nfc[rows, slot], nfa[rows, slot] = rng.integers(2, size=(2, len(rows)))
        nk[ins] += 1
        fac[ins] = 4 * beta ** 2 / nk[ins] ** 2
        nworm[wi] = True
        fac[wi] = 4 * beta ** 2 * eta
        rem = np.nonzero((mv == 1) & (k > 0))[0]
        kr = k[rem]
        i, j = 1 + (rng.random((2, len(rem))) * kr).astype(int)
        ntc[rem, i], nfc[rem, i] = tc[rem, kr], fc[rem, kr]
        nta[rem, j], nfa[rem, j] = ta[rem, kr], fa[rem, kr]
        nk[rem] -= 1
        fac[rem] = kr ** 2 / (4 * beta ** 2)
        wr = np.nonzero((mv == 2) & worm)[0]
        nworm[wr] = False
        fac[wr] = 1 / (4 * beta ** 2 * eta)
        v = np.nonzero(fac > 0)[0]
        wn = weight(eps, V, ntc[v], nfc[v], nta[v], nfa[v], nk[v], nworm[v])
        acc = rng.random(len(v)) < fac[v] * np.abs(wn / w[v])
        a = v[acc]
        for old, new in ((tc, ntc), (ta, nta), (fc, nfc), (fa, nfa), (k, nk), (worm, nworm)):
            old[a] = new[a]
        w[a] = wn[acc]
        kmax = max(kmax, int(k.max()))
        if sweep < therm:
            continue
        sg, z = np.sign(w), ~worm
        zw += sg * z
        g = np.nonzero(worm)[0]
        gw[g, fa[g, 0], fc[g, 0]] += sg[g, None] * fl(ta[g, 0] - tc[g, 0]) / (beta * eta)
        if sweep % 2:
            continue
        zl += sg * z
        za += z
        kz += sg * z * k
        for kk in np.unique(k[z]):
            if kk == 0:
                continue
            s, h = np.nonzero(z & (k == kk))[0], slice(1, kk + 1)
            M = np.linalg.inv(dmat(eps, V, tc[s, h], fc[s, h], ta[s, h], fa[s, h]))
            Mf = M[..., None] * fl(ta[s, h][:, :, None] - tc[s, h][:, None, :]) / beta
            for p in range(2):
                for q in range(2):
                    mask = (fa[s, h] == p)[:, :, None] & (fc[s, h] == q)[:, None, :]
                    X = (Mf * mask[..., None]).sum((1, 2))
                    gl[s, p, q] += sg[s, None] * X
                    if p == 0 and q == 0:
                        m2[s] += X[:, 0] ** 2
    assert kmax < K
    return dict(worm=jack(gw, zw), line=jack(gl, zl), k=jack(kz, zl), m2=jack(m2, za),
                sign=zl.sum() / za.sum(), kmax=kmax)


def ed_all(eps, V):
    return np.array([[leg(g_exact(t, eps, V, a, b, taus)) for b in range(2)] for a in range(2)])


def agree(est, ref, ns=4.5):
    return np.all(np.abs(est[0] - ref) < ns * est[1])


print(f"T = {T:.0f} K, kT = {1/beta:.5f} eV, beta = {beta:.3f} 1/eV, hbar*beta = {sc.hbar/(sc.k*T)*1e15:.2f} fs")
print(f"ea = {ea} eV, eb = {eb} eV, U = {U} eV, t = {t} eV, eta*beta^2 = {eta*beta**2:.2f}")
epsA, VA = np.array([0.010, -0.010]), np.array([[0.070, 0.0], [0.0, 0.040]])
epsB, VB = np.array([0.060, -0.060]), np.array([[0.045, 0.045], [0.0, 0.0]])
print(f"A: levels {epsA[0]}, {epsA[1]} eV; Va = {VA[0,0]} eV on level 1, Vb = {VA[1,1]} eV on level 2")
print(f"B: levels +-{epsB[0]} eV, both on a with V = {VB[0,0]} eV; b uncoupled")

# derivative of ln Z with respect to an off-diagonal coupling, taken where Delta_ab = 0
step, lnz = 1e-5, []
for sgn in (1, -1):
    Vx = VA.copy()
    Vx[1, 0] = sgn * step
    lnz.append(np.log(np.exp(-beta * np.linalg.eigvalsh(h_full(t, epsA, Vx))).sum()))
fd = (lnz[0] - lnz[1]) / (2 * step)
dF = VA[0, 0] * np.exp(-epsA[0] * (beta - taus)) / (1 + np.exp(-beta * epsA[0]))
fm = -beta * np.sum(wts * dF * (g_exact(t, epsA, VA, 0, 1, taus) + g_exact(t, epsA, VA, 1, 0, taus)))
assert abs(fd - fm) < 1e-5 * abs(fd) and abs(fd) > 1
print(f"A: dlnZ/dV_b1 at Delta_ab=0: finite diff {fd:.5f} 1/eV, from G_ab {fm:.5f} 1/eV")

# non-alternating configuration on flavour a
xc, xa = beta * np.array([[0.1, 0.3]]), beta * np.array([[0.6, 0.8]])
f0, on = np.zeros((1, 2), int), np.ones((1, 2), bool)
tr = local_trace(BASIS, xc, f0, xa, f0, on)[0] / np.exp(-beta * BASIS[0]).sum()
tr0 = local_trace(local_basis(0.0), xc, f0, xa, f0, on)[0]
DA, DB = dmat(epsA, VA, xc, f0, xa, f0)[0], dmat(epsB, VB, xc, f0, xa, f0)[0]
assert abs(tr0) < 1e-14 and abs(tr) > 1e-3
assert abs(np.linalg.det(DA)) < 1e-13 * DA[0, 0] ** 2 and abs(np.linalg.det(DB)) > 1e-2 * DB[0, 0] ** 2
print(f"d+ at {xc[0]/beta} beta, d at {xa[0]/beta} beta: trace/Z_loc = {tr:.5f} (t=0: {abs(tr0):.0e})")
print(f"  one level: det {abs(np.linalg.det(DA)):.0e} eV^4, cofactor {DA[1,1]:.4e} eV^2; two levels: det {np.linalg.det(DB):.4e} eV^4")

# closed form of the support-restricted G
for f in range(2):
    assert np.allclose(g_support(0.0, epsA, VA, f, taus), g_exact(0.0, epsA, VA, f, f, taus), atol=1e-11)
gA = [g_exact(t, epsA, VA, f, f, taus) for f in range(2)]
sA = [g_support(t, epsA, VA, f, taus) for f in range(2)]
kf = [-beta * np.sum(wts * gA[f] * hyb(epsA, VA, f, f, beta - taus)) for f in range(2)]
ks = [-beta * np.sum(wts * sA[f] * hyb(epsA, VA, f, f, beta - taus)) for f in range(2)]
assert np.allclose(kf, ks, rtol=1e-9) and np.max(np.abs(gA[0] - sA[0])) > 5e-3
pts = np.array([0.0, beta / 2, beta])
print("A: G_aa at tau = 0+, beta/2, beta-: exact", np.round(g_exact(t, epsA, VA, 0, 0, pts), 4))
print("A: same, support-restricted closed form:", np.round(g_support(t, epsA, VA, 0, pts), 4))
print(f"A: order sum rule k_a from exact G {kf[0]:.6f}, from restricted G {ks[0]:.6f}; k_b {kf[1]:.6f}")

nm = "ab"
rA, edA = run(epsA, VA, 4000, 300, 80), ed_all(epsA, VA)
supA = np.zeros((2, 2, 3))
supA[0, 0], supA[1, 1] = leg(sA[0]), leg(sA[1])
assert agree(rA['k'], sum(kf)) and agree(rA['worm'], edA)
for f in range(2):
    assert agree((rA['line'][0][f, f], rA['line'][1][f, f]), supA[f, f])
assert abs(rA['line'][0][0, 0, 2] - edA[0, 0, 2]) > 3 * rA['line'][1][0, 0, 2]
assert np.max(np.abs(rA['line'][0][0, 1])) < 1e-10 and np.max(np.abs(rA['line'][0][1, 0])) < 1e-10
assert abs(rA['worm'][0][0, 1, 1]) > 10 * rA['worm'][1][0, 1, 1]
print(f"A: MC <k> = {rA['k'][0]:.3f}({rA['k'][1]:.3f}), ED {sum(kf):.3f}, sign {rA['sign']:.4f}, max order {rA['kmax']}")
print("A: G_l in 1/eV:  ED | restricted | line | worm")
for a, b in ((0, 0), (1, 1), (0, 1)):
    for l in range(3):
        print(f" {nm[a]}{nm[b]} l={l}: {edA[a,b,l]:8.3f} | {supA[a,b,l]:8.3f} | {rA['line'][0][a,b,l]:8.3f}({rA['line'][1][a,b,l]:.3f})"
              f" | {rA['worm'][0][a,b,l]:8.3f}({rA['worm'][1][a,b,l]:.3f})")
print(f"A: hbar*G_ab,1 (ED) = {edA[0,1,1]*sc.hbar/sc.e*1e15:.3f} fs; relative bias of G_aa,2 = {supA[0,0,2]/edA[0,0,2]-1:.4f}")

rB, edB = run(epsB, VB, 3000, 200, 70), ed_all(epsB, VB)
assert agree(rB['worm'], edB) and agree((rB['line'][0][0, 0], rB['line'][1][0, 0]), edB[0, 0])
assert max(np.max(np.abs(rB['line'][0][p, q])) for p, q in ((0, 1), (1, 0), (1, 1))) < 1e-10
print(f"B: MC <k> = {rB['k'][0]:.3f}({rB['k'][1]:.3f}), sign {rB['sign']:.4f}; G_l in 1/eV:  ED | line | worm")
for a, b, l in ((0, 0, 0), (0, 0, 1), (0, 0, 2), (1, 1, 0), (0, 1, 1)):
    print(f" {nm[a]}{nm[b]} l={l}: {edB[a,b,l]:8.3f} | {rB['line'][0][a,b,l]:8.3f}({rB['line'][1][a,b,l]:.3f})"
          f" | {rB['worm'][0][a,b,l]:8.3f}({rB['worm'][1][a,b,l]:.3f})")

# weak and gapped hybridization; the first-order formula has relative corrections of order p1
g_at = g_exact(t, epsB, 0 * VB, 0, 0, taus)
errs = []
for v0, gap in ((0.012, 0.060), (0.004, 0.060), (0.012, 0.150)):
    eC, VC = np.array([gap, -gap]), np.array([[v0, v0], [0.0, 0.0]])
    Fr = hyb(eC, VC, 0, 0, beta - taus)
    mid = float(hyb(eC, VC, 0, 0, np.array(beta / 2)))
    assert abs(mid - v0 ** 2 / np.cosh(beta * gap / 2)) < 1e-12 * v0 ** 2
    p1, pred = beta * np.sum(wts * np.abs(g_at) * Fr), np.sum(wts * np.abs(g_at) / Fr) / beta
    r, ed = run(eC, VC, 4000, 170, 40), ed_all(eC, VC)
    assert abs(r['m2'][0] - pred) < 4.5 * r['m2'][1] + 5 * p1 * pred
    assert agree(r['worm'], ed) and abs(r['line'][0][0, 0, 0] - ed[0, 0, 0]) < 4.5 * r['line'][1][0, 0, 0]
    errs.append((r['line'][1][0, 0, 0], r['worm'][1][0, 0, 0]))
    print(f"C: V = {v0} eV, levels +-{gap} eV: |Delta(beta/2)| = {mid:.3e} eV^2, p1 = {p1:.4f}")
    print(f"   <X_0^2>: formula {pred:.0f}, MC {r['m2'][0]:.0f}({r['m2'][1]:.0f}) 1/eV^2")
    print(f"   G_aa,0: ED {ed[0,0,0]:.3f}, line {r['line'][0][0,0,0]:.3f}({errs[-1][0]:.3f}), worm {r['worm'][0][0,0,0]:.3f}({errs[-1][1]:.3f}) 1/eV")
assert errs[1][0] / errs[0][0] > 1.8 and 0.6 < errs[1][1] / errs[0][1] < 1.6
print(f"C: error growth for V/3: line x{errs[1][0]/errs[0][0]:.2f}, worm x{errs[1][1]/errs[0][1]:.2f}")

# sign-changing Delta_ab: logarithmic growth of the first-order second moment near tau = beta/2
v0 = 0.012
VD = np.array([[v0, v0], [v0, -v0]])
lo, hi = np.log(1e-5 * beta), np.log(1e-3 * beta)
dl = np.exp(lo + (hi - lo) * (xs + 1) / 2)
shell = 0.0
for sgn in (1, -1):
    tt = beta / 2 + sgn * dl
    integrand = np.abs(g_exact(t, epsB, 0 * VB, 1, 0, tt) / hyb(epsB, VD, 0, 1, beta - tt))
    shell += np.sum(ws * (hi - lo) / 2 * dl * integrand) / beta
gmid = g_exact(t, epsB, 0 * VB, 1, 0, [beta / 2])[0]
dprime = v0 ** 2 * epsB[0] / np.cosh(beta * epsB[0] / 2)
slope = 2 * abs(gmid) / (beta * dprime)
assert abs(shell / (hi - lo) - slope) < 1e-3 * slope and abs(gmid) > 1e-3
print(f"D: V_a = ({v0},{v0}), V_b = ({v0},{-v0}) eV, levels +-{epsB[0]} eV: G_at,ba(beta/2) = {gmid:.5f}, |Delta'| = {dprime:.4e} eV^3")
print(f"D: growth per ln(1/delta): quadrature {shell/(hi-lo):.2f}, formula {slope:.2f} 1/eV^2")
print("checks complete")
```

Output:

```
T = 300 K, kT = 0.02585 eV, beta = 38.682 1/eV, hbar*beta = 25.46 fs
ea = -0.03 eV, eb = 0.0 eV, U = 0.04 eV, t = 0.08 eV, eta*beta^2 = 0.50
A: levels 0.01, -0.01 eV; Va = 0.07 eV on level 1, Vb = 0.04 eV on level 2
B: levels +-0.06 eV, both on a with V = 0.045 eV; b uncoupled
A: dlnZ/dV_b1 at Delta_ab=0: finite diff 2.55725 1/eV, from G_ab 2.55725 1/eV
d+ at [0.1 0.3] beta, d at [0.6 0.8] beta: trace/Z_loc = -0.01130 (t=0: 0e+00)
  one level: det 1e-21 eV^4, cofactor -2.4049e-03 eV^2; two levels: det -3.0899e-07 eV^4
A: G_aa at tau = 0+, beta/2, beta-: exact [-0.4348 -0.1199 -0.5652]
A: same, support-restricted closed form: [-0.3786 -0.1414 -0.5247]
A: order sum rule k_a from exact G 0.835799, from restricted G 0.835799; k_b 0.339229
A: MC <k> = 1.164(0.007), ED 1.175, sign 1.0000, max order 7
A: G_l in 1/eV:  ED | restricted | line | worm
 aa l=0:   -8.776 |   -8.771 |   -8.693(0.059) |   -8.860(0.083)
 aa l=1:   -1.169 |   -1.248 |   -1.238(0.046) |   -1.264(0.120)
 aa l=2:   -4.114 |   -3.324 |   -3.252(0.058) |   -4.081(0.100)
 bb l=0:  -10.880 |  -10.878 |  -10.787(0.097) |  -10.966(0.098)
 bb l=1:    1.800 |    1.837 |    1.676(0.106) |    1.762(0.103)
 bb l=2:   -3.308 |   -2.942 |   -2.862(0.087) |   -3.440(0.102)
 ab l=0:   -0.310 |    0.000 |    0.000(0.000) |   -0.361(0.078)
 ab l=1:   -5.806 |    0.000 |    0.000(0.000) |   -5.842(0.086)
 ab l=2:    0.100 |    0.000 |    0.000(0.000) |    0.077(0.087)
A: hbar*G_ab,1 (ED) = -3.821 fs; relative bias of G_aa,2 = -0.1921
B: MC <k> = 0.519(0.004), sign 1.0000; G_l in 1/eV:  ED | line | worm
 aa l=0:   -8.848 |   -8.653(0.071) |   -8.881(0.100)
 aa l=1:   -1.250 |   -1.165(0.086) |   -1.468(0.146)
 aa l=2:   -4.103 |   -3.940(0.090) |   -4.224(0.118)
 bb l=0:  -10.934 |    0.000(0.000) |  -10.721(0.130)
 ab l=1:   -7.375 |    0.000(0.000) |   -7.376(0.110)
C: V = 0.012 eV, levels +-0.06 eV: |Delta(beta/2)| = 8.217e-05 eV^2, p1 = 0.0408
   <X_0^2>: formula 2355, MC 2466(45) 1/eV^2
   G_aa,0: ED -9.587, line -9.907(0.162), worm -9.606(0.096) 1/eV
C: V = 0.004 eV, levels +-0.06 eV: |Delta(beta/2)| = 9.131e-06 eV^2, p1 = 0.0045
   <X_0^2>: formula 21195, MC 21893(1221) 1/eV^2
   G_aa,0: ED -9.641, line -9.786(0.518), worm -9.763(0.092) 1/eV
C: V = 0.012 eV, levels +-0.15 eV: |Delta(beta/2)| = 1.578e-05 eV^2, p1 = 0.0238
   <X_0^2>: formula 6234, MC 5886(259) 1/eV^2
   G_aa,0: ED -9.624, line -9.376(0.258), worm -9.620(0.098) 1/eV
C: error growth for V/3: line x3.20, worm x0.96
D: V_a = (0.012,0.012), V_b = (0.012,-0.012) eV, levels +-0.06 eV: G_at,ba(beta/2) = -0.01230, |Delta'| = 4.9305e-06 eV^3
D: growth per ln(1/delta): quadrature 129.00, formula 129.00 1/eV^2
checks complete
```
